# Persistent corrugation after nanosheet-edge merging

**Result.** Two stacked Si sheets of thickness $T$, separated by a gap $S$, grow from their (110) edges. Fully developed {111} facets of equal normal rate $v$ meet across the gap at

$$t_m=\frac{S}{2\sqrt3\,v}.$$

From then on the front is a zigzag of constant depth

$$D=\frac{T+S}{2\sqrt2},$$

provided that no other facet appears. Two sheets are the smallest model with a merged valley, and they give both formulas in closed form.

## Model and conventions

The cross-section has $x$ along the outward edge normal [110] and $z$ along the stacking direction [001]. The edges run along $[1\bar10]$ and are taken as infinitely long, so the problem is two-dimensional. The premises are:

- Both sheets belong to one unstrained cubic lattice orientation. Their edges lie at $x=0$, centred at $z=0$ and $z=P$, with pitch $P=T+S$.
- The gap is closed by a dielectric spacer flush with the edges. Silicon does not nucleate on it, but the growing film can spread over it.
- Each edge carries a wedge bounded by (111) and $(11\bar1)$. At $t=0$ these facets pass through the corners of the sheet.
- Each facet moves along its normal at the constant rate $v$. The phosphorus-doped Si film enters the model through this rate.
- Where two wedges overlap, the film is their union.

The example has $T=$ 5 nm and $S=$ 10 nm, with an assumed facet rate $v=$ 0.05 nm/s. The times below therefore belong to the model, while $D$ follows from the geometry alone.

## Step 1: one wedge

The unit normal of (111) has the components

$$n_x=\frac{(1,1,1)\cdot(1,1,0)}{\sqrt3\,\sqrt2}=\sqrt{\tfrac23},\qquad n_z=\frac{(1,1,1)\cdot(0,0,1)}{\sqrt3}=\frac1{\sqrt3}.$$

The facet starts at the corner $(0,T/2)$ and has moved a distance $vt$ along its normal:

$$n_x x+n_z\left(z-\tfrac T2\right)=vt.$$

Multiplication by $\sqrt3$ gives $\sqrt2\,x+z=T/2+\sqrt3\,vt$. The facet $(11\bar1)$ is its mirror image in $z=0$. The wedge of the first sheet therefore has the front

$$h_1(z,t)=\frac{T/2+\sqrt3\,vt-|z|}{\sqrt2},$$

and the second sheet has $h_2(z,t)=h_1(z-P,t)$. Where either expression is negative, that wedge has not yet reached the position $z$.

## Step 2: the meeting time

Each wedge is widest at the spacer surface $x=0$, so the first contact happens there. The upper foot of the first wedge is at $z=T/2+\sqrt3\,vt$. The lower foot of the second is at $z=P-T/2-\sqrt3\,vt$. Setting them equal gives

$$2\sqrt3\,vt_m=P-T=S,$$

which is the stated meeting time. In the example $t_m=$ 57.7 s.

## Step 3: the depth after merging

For $t\ge t_m$ the front between the two sheet centres is the larger of $h_1$ and $h_2$. Its tips are at $z=0$ and $z=P$, and its valley is at $z=P/2$, where $h_1=h_2$:

$$x_{\rm tip}=\frac{T/2+\sqrt3\,vt}{\sqrt2},\qquad x_{\rm valley}=\frac{\sqrt3\,vt-S/2}{\sqrt2}.$$

The time cancels in the difference:

$$x_{\rm tip}-x_{\rm valley}=\frac{T+S}{2\sqrt2}=D.$$

Tip and valley both advance along $x$ at

$$w=\sqrt{\tfrac32}\,v,$$

which is 0.0612 nm/s here. The table follows the front; at $t=0$ the mid-gap position is the bare spacer.

| Time | Tip $x$ (nm) | Mid-gap $x$ (nm) | Difference (nm) |
|---|---:|---:|---:|
| $0$ | 1.77 | 0 | 1.77 |
| $t_m$ | 5.30 | 0 | 5.30 |
| $2t_m$ | 8.84 | 3.54 | 5.30 |
| $4t_m$ | 15.9 | 10.6 | 5.30 |

The difference grows until the wedges meet and then stays at $D=$ 5.30 nm. Further growth reduces the ratio $D/x_{\rm tip}$, but not $D$. At fixed pitch, a thicker sheet and a correspondingly narrower gap shorten $t_m$ and leave $D$ unchanged.

## Comparison with the general statement

Now take $N\ge2$ equally spaced sheets. Let the facet normals make an angle $\theta$ with the $x$ axis, where $0<\theta<90^\circ$, and let the upper and lower facets have positive rates $v_a$ and $v_b$. The two facets of the first wedge obey

$$x\cos\theta+z\sin\theta=\tfrac T2\sin\theta+v_at,$$

$$x\cos\theta-z\sin\theta=\tfrac T2\sin\theta+v_bt.$$

Their intersection is the tip. The valley is the intersection of the first line with the lower facet of the next sheet, obtained by replacing $z$ with $z-P$ in the second line. Adding the equations in each pair gives

$$x_{\rm tip}=\frac{T\sin\theta+(v_a+v_b)t}{2\cos\theta},\qquad x_{\rm valley}=x_{\rm tip}-\frac P2\tan\theta.$$

The valley leaves the spacer when $x_{\rm valley}=0$. Hence

$$t_m=\frac{S\sin\theta}{v_a+v_b},\qquad D=\frac{T+S}{2}\tan\theta.$$

All wedges are copies shifted by $P$, with flanks of equal steepness. Between neighbouring tips, the two wedges belonging to those tips are therefore the highest. More sheets add more valleys of the same depth.

| Quantity | General statement | Two-sheet model |
|---|---|---|
| Number of valleys | $N-1$ | $1$ |
| Facet angle | $\theta$ | $\arctan(1/\sqrt2)=$ 35.3° |
| Meeting time | $S\sin\theta/(v_a+v_b)$ | $S/(2\sqrt3\,v)$ |
| Depth | $(T+S)\tan\theta/2$ | $(T+S)/(2\sqrt2)$ |

Setting $N=2$, $v_a=v_b=v$ and $\sin\theta=1/\sqrt3$ turns the middle column into the right one. Unequal rates preserve the depth too, but the tips then drift along $z$ at $(v_a-v_b)/(2\sin\theta)$.

## Why the missing facet matters

Let a (110) facet have the normal rate $u$, with an assumed value of 0.1 nm/s. This exceeds $w$. If growth starts from flat edges instead of complete wedges, the flat top is at $x=ut$ and has the width

$$b(t)=T+2\sqrt3\,vt-2\sqrt2\,ut.$$

It vanishes at

$$t_c=\frac{T}{2\sqrt2\,(u-w)},$$

or 45.6 s in the example. This is earlier than $t_m$, so the wedges are complete before they meet and the zigzag above follows unchanged.

Now let a (110) facet of zero initial width appear in the valley at a time $t_a\ge t_m$. Its floor advances at $u$, while the tips advance at $w$. The remaining depth is

$$D-(u-w)(t-t_a),$$

which reaches zero after

$$\Delta t=\frac{D}{u-w}=\frac{T+S}{T}\,t_c.$$

The example gives $\Delta t=$ 137 s. With the same facet rates, the valley thus persists if no (110) facet appears in it and fills if one does.

For $u<w$, a (110) facet that appears on each tip widens instead. The valley then catches up with the flat tops after $D/(w-u)$. The constant depth therefore rests on the absence of a further facet.